# Resist locality in the adjoint mask gradient

**Where it enters.** I use scalar fields and one coordinate $x$ across a long line. A real mask transmission $m$ gives fields $E_k=h_k*m$ and intensity $I=\sum_k w_k|E_k|^2$, with fixed kernels $h_k$, weights $w_k>0$ and $*$ denoting convolution. For a smooth resist response $R(I)$ and target $T(x)$, the cost is $F=\int f\,dx$, where $f=(R-T)^2$ for $|x|<L$ and zero outside. Primes denote intensity derivatives. Varying the mask gives

$$K(x,y)=\frac{\delta I(x)}{\delta m(y)}=2\,\mathrm{Re}\sum_k w_k\overline{E_k(x)}\,h_k(x-y),$$

so the gradient $\delta F/\delta m(y)$ is

$$g_0=\int f'(I)K\,dx=4\,\mathrm{Re}\sum_k w_k\int_{-L}^{L}(R-T)R'\,\overline{E_k(x)}\,h_k(x-y)\,dx.$$

One extra correlation per kernel thus serves all pixels, each pixel's derivative being the integral of $g_0$ over it. The assumption I examine is locality: the resist at $x$ reads $I(x)$ alone. It enters the chain rule, where $f'$ multiplies $K$ at the same point.

**Dropping it.** I let the resist read $J=G*I$, with $G$ a normalised Gaussian of standard deviation $\sigma$. Then $\delta J/\delta m=G*K$, convolved in $x$, and since $G$ is even,

$$g=\int f'(J)\,(G*K)\,dx=\int\big[G*f'(J)\big]K\,dx.$$

The second form keeps the adjoint structure at the price of two more convolutions, whatever the number of kernels.

I expand the first form, because a binary target makes $f'$ jump in $x$. I take $I$ and $K$ to have four bounded $x$-derivatives. The odd moments of $G$ vanish, so Taylor expansion gives $G*I=I+\tfrac12\sigma^2\partial_x^2I+O(\sigma^4)$, and likewise for $K$. Hence $g=g_0+\Delta_1+\Delta_2+O(\sigma^4)$, with

$$\Delta_1=\frac{\sigma^2}{2}\int f''(I)\,(\partial_x^2I)\,K\,dx,\qquad \Delta_2=\frac{\sigma^2}{2}\int f'(I)\,\partial_x^2K\,dx,$$

where $f''=2R'^2+2(R-T)R''$ inside the window. The term $\Delta_1$ comes from the changed exposure, and $\Delta_2$ from the smoothed response to a pixel.

**Size for a KrF line.** At $\lambda=248$ nm I assume this model system:

- An aberration-free, focused lens with $\mathrm{NA}=0.7$ and coherent axial illumination, giving one kernel of unit weight.
- A thin opaque line of width $b=240$ nm at wafer scale, in a clear field of unit intensity.
- A centred target line of width 250 nm, with $T=0$ inside and $T=1$ outside, and $L=250$ nm.
- A resist with $R=1/(1+e^{-a(I-I_t)})$, $a=25$, $I_t=0.3$ and $\sigma=15$ nm.

With $q=2\pi\,\mathrm{NA}/\lambda$ and $\mathrm{Si}$ the sine integral,

$$h=\frac{\sin qx}{\pi x},\qquad E=1-\frac{\mathrm{Si}[q(x+b/2)]-\mathrm{Si}[q(x-b/2)]}{\pi}.$$

I evaluate the dimensionless gradient at the mask edge $y=b/2$, where symmetry gives $dF/db=-g$. Quadrature yields:

| Quantity | Value |
|---|---|
| Local gradient $g_0$ | −0.402 |
| $\Delta_1$ | 0.0433 |
| $\Delta_2$ | 0.00463 |
| $g_0+\Delta_1+\Delta_2$ | −0.354 |
| Unexpanded $g$ | −0.351 |

The first correction, mostly $\Delta_1$, reduces the gradient's magnitude by 11.9%; the unexpanded blur reduces it by 12.7%. Both exceed the 4.26% relative rise in intensity at the target edge.

Without blur, the threshold contour lies 8.29 nm outside the target edge. Expanding $J=I_t$ about that contour gives the displacement $-\sigma^2\partial_x^2I/(2\partial_xI)$, here 1.27 nm inward. Both gradients therefore call for a narrower mask line in this model, but assuming locality overstates the edge error and the slope $dF/db$.